# Why Spin-Orbit Doublet Branching Ratios Deviate from (l+1)/l: a numerical check

```python
# Result under test: for a closed nl subshell ionized at one photon energy w,
#   R = sigma(j=l+1/2)/sigma(j=l-1/2) = (l+1)/l * S(w-I_plus)/S(w-I_minus),
# if both members share one bound radial orbital and the same continuum
# orbitals. S = dipole strength (sigma/w, length form),
# I_plus, I_minus = thresholds, Delta = I_minus - I_plus > 0.
# It is compared with a calculation that has spin-orbit coupling in the bound
# and continuum orbitals. Example: Xe 4d, Hartree-Fock-Slater potential.
# Atomic units inside; energies are printed in eV, cross sections in Mb.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.integrate import cumulative_trapezoid
from scipy.interpolate import CubicSpline
from sympy.physics.wigner import wigner_3j

EV = sc.physical_constants["Hartree energy in eV"][0]
ALPHA = sc.fine_structure
A0SQ_MB = sc.physical_constants["Bohr radius"][0] ** 2 / 1e-22
C2 = 1 / ALPHA ** 2

# radial grid r = x^2, uniform in x; bound orbitals live on the first NB points
h = 0.002
x = h * np.arange(1, 5001)
r = x ** 2
drdx = 2 * x
NB = 2500
START = 9          # first grid index used for l >= 1


def bound(V, l, count):
    """Lowest `count` radial states u(r) and energies for potential V."""
    i0 = 0 if l == 0 else START
    s = slice(i0, NB)
    curv = drdx[s] ** 2 * (2 * V[s] + l * (l + 1) / r[s] ** 2) + 0.75 / x[s] ** 2
    diag = (2 / h ** 2 + curv) / drdx[s] ** 2
    off = -1 / (h ** 2 * drdx[s][:-1] * drdx[s][1:])
    e, w = eigh_tridiagonal(diag, off, select="i", select_range=(0, count - 1))
    u = np.zeros((NB, count))
    u[s] = w / np.sqrt(h) / np.sqrt(drdx[s])[:, None]
    return e / 2, u


def continuum(V, l, energies):
    """Energy-normalized continuum functions u(r) by Numerov integration."""
    E = np.atleast_1d(energies)
    base = drdx ** 2 * (-2 * V - l * (l + 1) / r ** 2) - 0.75 / x ** 2
    q = base[:, None] + 2 * drdx[:, None] ** 2 * E[None, :]
    f = 1 + h * h * q / 12
    phi = np.zeros_like(q)
    phi[START] = 1.0
    phi[START + 1] = (x[START + 1] / x[START]) ** (2 * l + 1.5)
    for n in range(START + 1, len(x) - 1):
        phi[n + 1] = ((12 - 10 * f[n]) * phi[n] - f[n - 1] * phi[n - 1]) / f[n + 1]
    m = 10
    root = np.sqrt(q[-1 - m:])
    angle = h * (root.sum(axis=0) - 0.5 * (root[0] + root[-1]))
    a = phi[-1 - m] * np.sqrt(root[0])
    b = phi[-1] * np.sqrt(root[-1])
    amp = np.sqrt((a * a + b * b - 2 * a * b * np.cos(angle))) / np.abs(np.sin(angle))
    return phi[:NB] * np.sqrt(drdx[:NB])[:, None] * np.sqrt(2 / np.pi) / amp


def integral(f):
    return h * np.tensordot(drdx[:NB], f, axes=(0, 0))


def dipole(ub, uc):
    return integral((ub * r[:NB])[:, None] * uc)


# ---- numerical method against the closed-form hydrogen 1s cross section ----
VH = -1 / r
e1s, u1s = bound(VH, 0, 1)
EH = np.array([0.1, 1.0, 4.0])
numeric = 4 * np.pi ** 2 * ALPHA / 3 * (EH - e1s[0]) * dipole(u1s[:, 0], continuum(VH, 1, EH)) ** 2
eta = 1 / np.sqrt(2 * EH)
closed = (2 ** 9 * np.pi ** 2 / 3 * ALPHA * (0.5 / (EH + 0.5)) ** 4
          * np.exp(-4 * eta * np.arctan(1 / eta)) / (1 - np.exp(-2 * np.pi * eta)))
hyd_err = np.max(np.abs(numeric / closed - 1))
assert hyd_err < 5e-3, hyd_err


# ---- angular weights by explicit sums over magnetic substates ----
def projectors(l):
    """Projectors on j=l+1/2 (+1) and j=l-1/2 (-1) in the l x spin space."""
    m = np.arange(-l, l + 1)
    lp = np.diag(np.sqrt(l * (l + 1) - m[:-1] * (m[:-1] + 1.0)), -1)
    sp = np.array([[0.0, 0.0], [1.0, 0.0]])
    ls = np.kron(np.diag(m.astype(float)), np.diag([-0.5, 0.5]))
    ls = ls + 0.5 * (np.kron(lp, sp.T) + np.kron(lp.T, sp))
    one = np.eye(len(ls))
    return {1: (ls + (l + 1) / 2 * one) / (l + 0.5), -1: (l / 2 * one - ls) / (l + 0.5)}


def angular_weights(l, lf):
    P, PF = projectors(l), projectors(lf)
    W = {(a, b): 0.0 for a in (1, -1) for b in (1, -1)}
    red = float(wigner_3j(lf, 1, l, 0, 0, 0)) * np.sqrt((2 * l + 1) * (2 * lf + 1))
    for q in (-1, 0, 1):
        C = np.zeros((2 * lf + 1, 2 * l + 1))
        for m in range(-l, l + 1):
            mf = m + q
            if abs(mf) <= lf:
                C[mf + lf, m + l] = (-1) ** mf * red * float(wigner_3j(lf, 1, l, -mf, q, m))
        C = np.kron(C, np.eye(2))
        for a, b in W:
            W[a, b] += np.trace(PF[b] @ C @ P[a] @ C.T)
    return W


for l in (1, 2, 3):
    W = angular_weights(l, l + 1)
    up, down = W[1, 1] + W[1, -1], W[-1, 1] + W[-1, -1]
    assert abs(up / down - (l + 1) / l) < 1e-10
    assert abs(up - (2 * l + 2) * (l + 1) / (2 * l + 1)) < 1e-10

# ---- self-consistent Hartree-Fock-Slater potential of xenon ----
Z = 54
rb = r[:NB]
Vb = -(1 + (Z - 1) / (1 + 0.606 * Z ** (1 / 3) * rb) ** 2) / rb
for iteration in range(150):
    density = np.zeros(NB)
    for l, count in ((0, 5), (1, 4), (2, 2)):
        density += 2 * (2 * l + 1) * np.sum(bound(Vb, l, count)[1] ** 2, axis=1)
    charge = cumulative_trapezoid(density * drdx[:NB], dx=h, initial=0)
    inner = cumulative_trapezoid(density / rb * drdx[:NB], dx=h, initial=0)
    hartree = charge / rb + inner[-1] - inner
    exchange = -1.5 * (3 * density / (4 * np.pi * rb ** 2) / np.pi) ** (1 / 3)
    Vnew = np.minimum(-Z / rb + hartree + exchange, -1 / rb)
    change = np.max(np.abs(rb * (Vnew - Vb)))
    Vb = Vb + 0.4 * (Vnew - Vb)
    if change < 1e-5:
        break
assert change < 1e-5, change
V = np.concatenate([Vb, -1 / r[NB:]])

rV = r * V
dVdr = np.gradient(rV, h) / drdx / r - rV / r ** 2
xi = dVdr / (2 * C2 * r * (1 - V / (2 * C2)) ** 2)


def with_spin_orbit(l, sign):
    return V + xi * (l / 2 if sign == 1 else -(l + 1) / 2)


L = 2
STAT = (L + 1) / L
e0, u0 = bound(V, L, 2)
I0, u0 = -e0[1], u0[:, 1]          # index 1 is 4d (index 0 is 3d)
I, ub = {}, {}
for sign in (1, -1):
    e, u = bound(with_spin_orbit(L, sign), L, 2)
    I[sign], ub[sign] = -e[1], u[:, 1]
delta = (I[-1] - I[1]) * EV
first_order = (L + 0.5) * integral(u0 ** 2 * xi[:NB]) * EV
assert delta > 0 and abs(first_order / delta - 1) < 0.05, (first_order, delta)
rmean = {s: integral(ub[s] ** 2 * rb) for s in ub}
assert rmean[-1] < rmean[1]

# ---- strengths on a common grid of kinetic energies ----
ke = np.geomspace(0.3, 200, 200)
S0 = np.zeros_like(ke)             # common orbital, per electron
S_orb = {1: 0.0, -1: 0.0}          # spin-orbit in the bound orbital only
S_full = {1: 0.0, -1: 0.0}         # spin-orbit in bound and continuum
S_f = None
for lf in (L - 1, L + 1):
    W = angular_weights(L, lf)
    plain = continuum(V, lf, ke / EV)
    part = max(L, lf) / (2 * L + 1) * dipole(u0, plain) ** 2
    S0 = S0 + part
    if lf == L + 1:
        S_f = part
    for b in (1, -1):
        uc = continuum(with_spin_orbit(lf, b), lf, ke / EV)
        for a in (1, -1):
            S_orb[a] = S_orb[a] + W[a, b] * dipole(ub[a], plain) ** 2
            S_full[a] = S_full[a] + W[a, b] * dipole(ub[a], uc) ** 2


def log_spline(y):
    return CubicSpline(ke, np.log(y))


ln0 = log_spline(S0)
lnorb = {s: log_spline(S_orb[s]) for s in S_orb}
lnfull = {s: log_spline(S_full[s]) for s in S_full}


# e is the kinetic energy midway between the two photoelectrons, in eV
def r_frozen(e):
    return STAT * np.exp(ln0(e + delta / 2) - ln0(e - delta / 2))


def r_full(e):
    return np.exp(lnfull[1](e + delta / 2) - lnfull[-1](e - delta / 2))


def r_equal_ke(e):
    return np.exp(lnfull[1](e) - lnfull[-1](e))


def r_equal_ke_orbital(e):
    return np.exp(lnorb[1](e) - lnorb[-1](e))


def r_velocity(e):
    return r_frozen(e) * ((e + delta / 2 + I0 * EV) / (e - delta / 2 + I0 * EV)) ** 2


def sigma_total(e):
    w = e / EV + I0
    return 4 * np.pi ** 2 * ALPHA / 3 * w * 2 * (2 * L + 1) * np.exp(ln0(e)) * A0SQ_MB


e = np.arange(delta / 2 + 0.4, 60, 0.02)
strength = np.exp(ln0(e))
ip = int(np.argmax(strength))
e_peak = e[ip]
e_sigma_peak = e[int(np.argmax(sigma_total(e)))]
assert 0 < ip < len(e) - 1
e_up = e[int(np.argmin(np.abs(strength[:ip] - strength[ip] / 2)))]
e_down = e[ip + int(np.argmin(np.abs(strength[ip:] - strength[ip] / 2)))]
late = np.arange(e_down, 195, 0.1)
e_min = late[int(np.argmin(ln0(late)))]

# sign of the deviation follows the slope on both steep flanks
assert ln0(e_up, 1) > 0 and r_full(e_up) > STAT
assert ln0(e_down, 1) < 0 and r_full(e_down) < STAT
# comparing at equal kinetic energy removes more than half of the deviation
for point in (e_up, e_down):
    assert abs(np.log(r_equal_ke(point) / STAT)) < 0.5 * abs(np.log(r_full(point) / STAT))
# slope formula against the finite difference of the two thresholds
slope_error = delta * ln0(e_down, 1) / np.log(r_frozen(e_down) / STAT) - 1
assert abs(slope_error) < 0.05, slope_error


def crossing(ratio):
    g = e[(e >= e_up) & (e <= e_down)]
    d = ratio(g) - STAT
    k = int(np.where((d[:-1] > 0) & (d[1:] <= 0))[0][0])
    return g[k] + (g[k + 1] - g[k]) * d[k] / (d[k] - d[k + 1])


cross_frozen, cross_full = crossing(r_frozen), crossing(r_full)
assert abs(cross_frozen - e_peak) < 0.5

# length and velocity matrix elements in the common local potential
du = np.gradient(u0, h) / drdx[:NB]
length, velocity = {}, {}
for lf, term in ((L + 1, -(L + 1)), (L - 1, L)):
    uc = continuum(V, lf, e_down / EV)
    length[lf] = abs(dipole(u0, uc)[0]) * (e_down / EV + I0)
    velocity[lf] = abs(integral((du + term * u0 / rb) * uc[:, 0]))
gauge_error = max(abs(length[k] - velocity[k]) for k in length) / velocity[L + 1]
assert gauge_error < 0.02, gauge_error

print(f"Hydrogen 1s check, largest relative error: {hyd_err:.1e}")
print(f"Xe potential: iterations {iteration + 1}, last change of r*V {change:.1e} a.u.")
print(f"Statistical ratio (l+1)/l for 4d: {STAT:.4f}")
print(f"4d threshold without spin-orbit: {I0 * EV:.3f} eV")
print(f"4d5/2 threshold: {I[1] * EV:.3f} eV")
print(f"4d3/2 threshold: {I[-1] * EV:.3f} eV")
print(f"Splitting Delta: {delta:.4f} eV; first order (l+1/2)<xi>: {first_order:.4f} eV")
print(f"Mean radius 4d5/2: {rmean[1]:.5f} bohr; 4d3/2: {rmean[-1]:.5f} bohr")
print(f"Maximum of strength S at kinetic energy: {e_peak:.2f} eV")
print(f"Maximum of cross section at kinetic energy: {e_sigma_peak:.2f} eV")
print(f"Total 4d cross section at its maximum: {sigma_total(e_sigma_peak):.2f} Mb")
f_share = np.exp(CubicSpline(ke, np.log(S_f))(e_peak) - ln0(e_peak))
print(f"Share of the f channel at the maximum of S: {f_share:.4f}")
print(f"Minimum of S beyond the peak at kinetic energy: {e_min:.1f} eV")
print(f"Frozen-orbital R crosses 3/2 at mean kinetic energy: {cross_frozen:.2f} eV")
print(f"Full R crosses 3/2 at mean kinetic energy: {cross_full:.2f} eV")
print(f"Length-velocity mismatch in common potential: {gauge_error:.1e}")
print(f"Relative error of slope formula on falling flank: {slope_error:.1e}")
for name, p in (("rising flank, half maximum", e_up), ("maximum of S", e_peak),
                ("falling flank, half maximum", e_down), ("minimum of S", e_min),
                ("far point", 190.0)):
    print(f"-- {name}: mean kinetic energy {p:.2f} eV, "
          f"photon energy {p + (I[1] + I[-1]) * EV / 2:.2f} eV")
    print(f"   kinetic energies 5/2: {p + delta / 2:.2f} eV, 3/2: {p - delta / 2:.2f} eV; "
          f"total cross section {sigma_total(p):.3f} Mb")
    print(f"   dlnS/dE {ln0(p, 1):+.5f} per eV; Delta*dlnS/dE {delta * ln0(p, 1):+.4f}")
    print(f"   R frozen, length {r_frozen(p):.4f}; frozen, velocity {r_velocity(p):.4f}; "
          f"R full {r_full(p):.4f}")
    print(f"   Ratio of S at equal kinetic energy: full {r_equal_ke(p):.4f}; "
          f"bound-orbital change only {r_equal_ke_orbital(p):.4f}")
print("success")
```

Running it gives:

```
Hydrogen 1s check, largest relative error: 3.4e-05
Xe potential: iterations 23, last change of r*V 9.7e-06 a.u.
Statistical ratio (l+1)/l for 4d: 1.5000
4d threshold without spin-orbit: 71.582 eV
4d5/2 threshold: 70.754 eV
4d3/2 threshold: 72.861 eV
Splitting Delta: 2.1074 eV; first order (l+1/2)<xi>: 2.0948 eV
Mean radius 4d5/2: 0.85205 bohr; 4d3/2: 0.84227 bohr
Maximum of strength S at kinetic energy: 9.43 eV
Maximum of cross section at kinetic energy: 9.45 eV
Total 4d cross section at its maximum: 156.36 Mb
Share of the f channel at the maximum of S: 0.9922
Minimum of S beyond the peak at kinetic energy: 86.1 eV
Frozen-orbital R crosses 3/2 at mean kinetic energy: 9.52 eV
Full R crosses 3/2 at mean kinetic energy: 9.52 eV
Length-velocity mismatch in common potential: 5.5e-06
Relative error of slope formula on falling flank: 2.0e-02
-- rising flank, half maximum: mean kinetic energy 7.69 eV, photon energy 79.50 eV
   kinetic energies 5/2: 8.75 eV, 3/2: 6.64 eV; total cross section 76.827 Mb
   dlnS/dE +0.66473 per eV; Delta*dlnS/dE +1.4008
   R frozen, length 5.4874; frozen, velocity 5.7870; R full 5.3352
   Ratio of S at equal kinetic energy: full 1.4370; bound-orbital change only 1.5590
-- maximum of S: mean kinetic energy 9.43 eV, photon energy 81.24 eV
   kinetic energies 5/2: 10.49 eV, 3/2: 8.38 eV; total cross section 156.343 Mb
   dlnS/dE -0.00114 per eV; Delta*dlnS/dE -0.0024
   R frozen, length 1.6111; frozen, velocity 1.6971; R full 1.6045
   Ratio of S at equal kinetic energy: full 1.5077; bound-orbital change only 1.5511
-- falling flank, half maximum: mean kinetic energy 11.85 eV, photon energy 83.66 eV
   kinetic energies 5/2: 12.91 eV, 3/2: 10.80 eV; total cross section 80.629 Mb
   dlnS/dE -0.34583 per eV; Delta*dlnS/dE -0.7288
   R frozen, length 0.7341; frozen, velocity 0.7721; R full 0.7836
   Ratio of S at equal kinetic energy: full 1.6102; bound-orbital change only 1.5412
-- minimum of S: mean kinetic energy 86.05 eV, photon energy 157.86 eV
   kinetic energies 5/2: 87.11 eV, 3/2: 85.00 eV; total cross section 0.400 Mb
   dlnS/dE +0.00002 per eV; Delta*dlnS/dE +0.0000
   R frozen, length 1.5000; frozen, velocity 1.5406; R full 1.5409
   Ratio of S at equal kinetic energy: full 1.5425; bound-orbital change only 1.6501
-- far point: mean kinetic energy 190.00 eV, photon energy 261.81 eV
   kinetic energies 5/2: 191.05 eV, 3/2: 188.95 eV; total cross section 0.910 Mb
   dlnS/dE -0.00260 per eV; Delta*dlnS/dE -0.0055
   R frozen, length 1.4918; frozen, velocity 1.5160; R full 1.5584
   Ratio of S at equal kinetic energy: full 1.5669; bound-orbital change only 1.6118
success
```
